# Acid Production and pH Drift in Hypophosphite Electroless-Nickel Baths: a program that tests the result

```python
"""pH drift of a hypophosphite electroless-nickel bath.

Result under test: dpH/dx = -nu/beta, where x is Ni deposited (mol/L),
  nu = 2 - y + alpha*s - (1-f)*lam,   s = 1 + y/2 + h,
  beta = ln10*(H + OH + f(1-f)(C-b) + (1-f)^2 D + alpha(1-alpha)P).
y: P atoms in deposit per Ni; h: H2 molecules per Ni; s: phosphite per Ni;
f, alpha: dissociated fractions of ligand acid HL and of H2PO3-;
N, C, P: total Ni(II), ligand and phosphite; b: concentration of NiL+;
D = 1/(1/b + 1/(N-b) + 1/(C-b)); lam = D/(N-b).
All concentrations are mol/L (M); constants are concentration quotients.
The independent road solves mass action and the charge balance of all ions.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

LN10 = np.log(10.0)

# Atom and charge balance of the overall reaction, solved symbolically:
# Ni2+ + u H2PO2- + w H2O -> Ni + y P + h H2 + s H2PO3- + p H+
ys, hs, us, ws, ss, ps = sp.symbols("y h u w s p")
balance = sp.solve([2*us + 2*ws - 2*hs - 2*ss - ps,
                    2*us + ws - 3*ss,
                    us - ys - ss,
                    2 - us + ss - ps], [us, ws, ss, ps], dict=True)[0]
assert sp.simplify(balance[ps] - (2 - ys)) == 0
assert sp.simplify(balance[ss] - (1 + ys/2 + hs)) == 0
assert sp.simplify(balance[us] - (1 + 3*ys/2 + hs)) == 0
stoich = sp.lambdify((ys, hs), (balance[us], balance[ss], balance[ps]))

# Rough typical equilibrium constants for a hot lactate bath.
# k2: second ligand; qs, qh, qp: protonation of SO4, H2PO2-, H2PO3- (off).
K = dict(ka=10**-3.8, kp=10**-6.6, kw=10**-12.4, k1=40.0,
         k2=0.0, qs=0.0, qh=0.0, qp=0.0)
BATH = dict(ni=0.10, lig=0.35, hyp=0.28, phos=0.0, sulf=0.10)


def base_needed(pH, bath, k):
    """Sodium concentration that makes the whole solution neutral."""
    H = 10.0**(-pH)

    def ligand_error(a):
        z = 1 + k["k1"]*a + k["k1"]*k["k2"]*a*a
        bound = bath["ni"]*(k["k1"]*a + 2*k["k1"]*k["k2"]*a*a)/z
        return a*(1 + H/k["ka"]) + bound - bath["lig"]

    a = brentq(ligand_error, 0.0, bath["lig"], xtol=1e-16, rtol=1e-14)
    z = 1 + k["k1"]*a + k["k1"]*k["k2"]*a*a
    nickel_charge = bath["ni"]*(2 + k["k1"]*a)/z
    r = k["kp"]/H
    phosphite = bath["phos"]*(1 + 2*r)/(1 + r + H*k["qp"])
    sulfate = bath["sulf"]*(2 + H*k["qs"])/(1 + H*k["qs"])
    hypo = bath["hyp"]/(1 + H*k["qh"])
    return k["kw"]/H + a + phosphite + sulfate + hypo - H - nickel_charge


def find_pH(bath, k, sodium):
    return brentq(lambda p: base_needed(p, bath, k) - sodium,
                  1.0, 11.0, xtol=1e-12)


def deposit(bath, x, y, h):
    u, s, _ = stoich(y, h)
    new = dict(bath)
    new["ni"] -= x
    new["hyp"] -= u*x
    new["phos"] += s*x
    assert new["ni"] > 0 and new["hyp"] > 0
    return new


def pH_after(x, y, h, pH0, bath=BATH, k=K):
    sodium = base_needed(pH0, bath, k)
    return find_pH(deposit(bath, x, y, h), k, sodium)


def formula_terms(pH, N, C, P, y, h, k=K):
    """Derived nu, beta, reserve B, and f, alpha, b, lam."""
    H = 10.0**(-pH)
    OH = k["kw"]/H
    f = k["ka"]/(k["ka"] + H)
    al = k["kp"]/(k["kp"] + H)
    S = N + C + 1/(k["k1"]*f)
    b = 0.5*(S - np.sqrt(S*S - 4*N*C))
    D = 1/(1/b + 1/(N - b) + 1/(C - b))
    lam = D/(N - b)
    nu = 2 - y + al*(1 + y/2 + h) - (1 - f)*lam
    beta = LN10*(H + OH + f*(1 - f)*(C - b) + (1 - f)**2*D
                 + al*(1 - al)*P)
    B = OH - H + f*C + (1 - f)*b + al*P
    return nu, beta, B, f, al, b, lam


# Worked example: inputs and derived deposit composition.
pH0, h = 4.8, 1.2
wP, M_Ni, M_P = 0.09, 58.693, 30.974
y = (wP/M_P)/((1 - wP)/M_Ni)
speed, loading, density = 15.0, 1.0, 8.0  # um/h, dm2/L, g/cm3
rate = loading*100*speed*1e-4*density*(1 - wP)/M_Ni  # mol/L/h
x1 = rate*1.0
u, s, protons = stoich(y, h)

# Local capacity, local proton release and integrated drift in varied baths.
max_error = 0.0
for start, yy, hh, P0 in [(pH0, y, h, 0.0), (6.2, 0.05, 3.0, 0.3),
                          (5.0, 0.30, 0.0, 0.1)]:
    bath = dict(BATH, phos=P0)
    C, N0 = bath["lig"], bath["ni"]
    nu, beta, B0 = formula_terms(start, N0, C, P0, yy, hh)[:3]
    e = 1e-4
    beta_fd = (base_needed(start + e, bath, K)
               - base_needed(start - e, bath, K))/(2*e)
    assert abs(beta_fd/beta - 1) < 1e-6
    e = 1e-5
    nu_fd = (base_needed(start, deposit(bath, e, yy, hh), K)
             - base_needed(start, deposit(bath, -e, yy, hh), K))/(2*e)
    assert abs(nu_fd/nu - 1) < 1e-6
    s_form = 1 + yy/2 + hh

    def slope(x, p):
        t = formula_terms(p[0], N0 - x, C, P0 + s_form*x, yy, hh)
        return [-t[0]/t[1]]

    xs = np.array([0.005, 0.015, 0.03])
    ode = solve_ivp(slope, (0, 0.03), [start], t_eval=xs,
                    rtol=1e-10, atol=1e-12)
    assert ode.success
    for x, p in zip(xs, ode.y[0]):
        direct = pH_after(x, yy, hh, start, bath)
        max_error = max(max_error, abs(direct - p))
        B = formula_terms(direct, N0 - x, C, P0 + s_form*x, yy, hh)[2]
        assert abs(B0 - B - (2 - yy)*x) < 1e-10
assert max_error < 1e-6

# Hydrogen has no effect on pH without second phosphite dissociation.
K_mono = dict(K, kp=0.0)
assert abs(pH_after(x1, y, 0.0, pH0, k=K_mono)
           - pH_after(x1, y, 3.0, pH0, k=K_mono)) < 1e-9
pH_h0, pH_h3 = [pH_after(x1, y, q, pH0) for q in (0.0, 3.0)]
assert pH_h3 < pH_h0

# Simple buffer formula, tested in its limit (free H+ change is neglected).
nu, beta, B0, f, alpha, bound, lam = formula_terms(
    pH0, BATH["ni"], BATH["lig"], BATH["phos"], y, h)
A0, HA0 = f*BATH["lig"], (1 - f)*BATH["lig"]
pH_simple = -np.log10(K["ka"]) + np.log10(
    (A0 - (2 - y)*x1)/(HA0 + (2 - y)*x1))
K_plain = dict(K, k1=0.0, kp=0.0)
pH_plain = pH_after(x1, y, h, pH0, k=K_plain)
assert abs(pH_simple - pH_plain) < 1e-3

# Replenishment by NiSO4 and NaH2PO2 at fixed volume.
pH1 = pH_after(x1, y, h, pH0)
sodium0 = base_needed(pH0, BATH, K)
refilled = dict(BATH, phos=BATH["phos"] + s*x1, sulf=BATH["sulf"] + x1)
dose = base_needed(pH0, refilled, K) - sodium0 - u*x1
dose_per_Ni = 2 - y + alpha*(1 + y/2 + h)
assert abs(dose - dose_per_Ni*x1) < 1e-10
pH_refill = find_pH(refilled, K, sodium0 + u*x1)
assert pH_refill < pH1

# Finite reserve and the effect of accumulated phosphite.
pH_low = 4.3
half = dict(BATH, lig=BATH["lig"]/2)
x_full, x_half = [brentq(lambda x: pH_after(x, y, h, pH0, q) - pH_low,
                         1e-7, 0.09) for q in (BATH, half)]
assert x_half < x_full
aged = dict(BATH, phos=0.8)
pH_aged = pH_after(x1, y, h, pH0, aged)
assert pH_aged > pH1

# Sizes of changed inputs and of effects outside the model (rough values).
K_side = dict(K, qs=10**2.9, qh=10**1.2, qp=10**1.4)
pH_side = pH_after(x1, y, h, pH0, k=K_side)
pH_two = pH_after(x1, y, h, pH0, k=dict(K, k2=10.0))
w_high = 0.11
y_high = (w_high/M_P)/((1 - w_high)/M_Ni)
pH_P = pH_after(x1, y_high, h, pH0)
pH_pka = pH_after(x1, y, h, pH0, k=dict(K, ka=10**-4.0))
loss = 0.05
final = deposit(BATH, x1, y, h)
concentrated = {name: value/(1 - loss) for name, value in final.items()}
pH_evap = find_pH(concentrated, K, sodium0/(1 - loss))
order = 0.3


def slowing(t, v):
    x, p = v
    q = formula_terms(p, BATH["ni"] - x, BATH["lig"],
                      BATH["phos"] + s*x, y, h)
    r = rate*10**(order*(p - pH0))
    return [r, -r*q[0]/q[1]]


slow = solve_ivp(slowing, (0, 1), [0, pH0], rtol=1e-9, atol=1e-11)
assert slow.success
diff, layer = 2e-9, 50e-6  # m2/s, m
flux = rate*1000/3600/(loading*10)  # mol/m2/s
x_local = flux*layer/diff/1000  # mol/L
surface0 = pH_after(x_local, y, h, pH0)
surface1 = pH_after(x1 + x_local, y, h, pH0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Initial nickel", BATH["ni"], "M")
show("Total lactate", BATH["lig"], "M")
show("Initial hypophosphite", BATH["hyp"], "M")
show("Initial pH", pH0)
show("Lactic acid pKa", -np.log10(K["ka"]))
show("Phosphite second pKa", -np.log10(K["kp"]))
show("Water pKw", -np.log10(K["kw"]))
show("NiL+ binding constant K1", K["k1"], "1/M")
show("Phosphorus in deposit", 100*wP, "wt%")
show("P/Ni atomic ratio y", y)
show("H2/Ni ratio h", h)
show("Plating speed", speed, "um/h")
show("Bath loading", loading, "dm2/L")
show("Deposit density", density, "g/cm3")
show("Nickel deposited in 1 h", x1, "mol/L")
show("Hypophosphite used per Ni u", u)
show("Phosphite made per Ni s", s)
show("Protons per Ni before equilibria", protons)
show("Initial ligand fraction f", f)
show("Initial phosphite fraction alpha", alpha)
show("Initial bound nickel b", bound, "M")
show("Initial ligand release lambda", lam)
show("Initial effective protons nu", nu)
show("Initial buffer capacity beta", beta, "M/pH")
show("Initial base reserve B", B0, "M")
show("Initial slope dpH/dx", -nu/beta, "L/mol")
show("Linear estimate of pH at 1 h", pH0 - nu*x1/beta)
show("Full model pH at 1 h", pH1)
show("Full model pH change at 1 h", pH1 - pH0)
show("Simple buffer formula pH at 1 h", pH_simple)
show("pH at 1 h with h=0", pH_h0, digits=5)
show("pH at 1 h with h=3", pH_h3, digits=5)
show("pH after refill without base", pH_refill)
show("Base per Ni at held pH with refill", dose_per_Ni)
show("Base for 1 h at held pH", dose, "mol/L")
show(f"Ni deposited to pH {pH_low}", x_full, "mol/L")
show(f"Time to pH {pH_low}", x_full/rate, "h")
show(f"Ni to pH {pH_low}, half ligand", x_half, "mol/L")
show(f"pH at 1 h, {aged['phos']} M old phosphite", pH_aged)
show("Shift: side protonation", pH_side - pH1, "pH", 2)
show("Shift: 1:2 complex, K2=10/M", pH_two - pH1, "pH", 2)
show(f"Shift: {100*w_high:.0f} wt% P", pH_P - pH1, "pH", 2)
show("Shift: lactic pKa 4.0", pH_pka - pH1, "pH", 2)
show(f"Shift: {100*loss:.0f}% evaporation", pH_evap - pH1, "pH", 2)
show("Assumed rate exponent in 1/[H+]", order)
show("pH at 1 h with slowing rate", slow.y[1, -1])
show("Ni in 1 h with slowing rate", slow.y[0, -1], "mol/L")
show("Assumed diffusion layer", layer*1e6, "um")
show("Assumed common diffusivity", diff, "m2/s")
show("Local extra nickel depletion", x_local, "mol/L")
show("Estimated surface pH at start", surface0)
show("Estimated surface pH at 1 h", surface1)
show("Largest drift-law test error", max_error, "pH", 2)
print("PASS")
```

Printed output:

```
Initial nickel: 0.1 M
Total lactate: 0.35 M
Initial hypophosphite: 0.28 M
Initial pH: 4.8
Lactic acid pKa: 3.8
Phosphite second pKa: 6.6
Water pKw: 12.4
NiL+ binding constant K1: 40 1/M
Phosphorus in deposit: 9 wt%
P/Ni atomic ratio y: 0.1874
H2/Ni ratio h: 1.2
Plating speed: 15 um/h
Bath loading: 1 dm2/L
Deposit density: 8 g/cm3
Nickel deposited in 1 h: 0.01861 mol/L
Hypophosphite used per Ni u: 2.481
Phosphite made per Ni s: 2.294
Protons per Ni before equilibria: 1.813
Initial ligand fraction f: 0.9091
Initial phosphite fraction alpha: 0.0156
Initial bound nickel b: 0.09042 M
Initial ligand release lambda: 0.875
Initial effective protons nu: 1.769
Initial buffer capacity beta: 0.04959 M/pH
Initial base reserve B: 0.3264 M
Initial slope dpH/dx: -35.67 L/mol
Linear estimate of pH at 1 h: 4.136
Full model pH at 1 h: 4.381
Full model pH change at 1 h: -0.4189
Simple buffer formula pH at 1 h: 4.437
pH at 1 h with h=0: 4.3824
pH at 1 h with h=3: 4.3793
pH after refill without base: 4.348
Base per Ni at held pH with refill: 1.848
Base for 1 h at held pH: 0.03439 mol/L
Ni deposited to pH 4.3: 0.02425 mol/L
Time to pH 4.3: 1.303 h
Ni to pH 4.3, half ligand: 0.009101 mol/L
pH at 1 h, 0.8 M old phosphite: 4.449
Shift: side protonation: 0.019 pH
Shift: 1:2 complex, K2=10/M: -0.057 pH
Shift: 11 wt% P: 0.0082 pH
Shift: lactic pKa 4.0: 0.094 pH
Shift: 5% evaporation: -0.00074 pH
Assumed rate exponent in 1/[H+]: 0.3
pH at 1 h with slowing rate: 4.423
Ni in 1 h with slowing rate: 0.01602 mol/L
Assumed diffusion layer: 50 um
Assumed common diffusivity: 2e-09 m2/s
Local extra nickel depletion: 0.01292 mol/L
Estimated surface pH at start: 4.477
Estimated surface pH at 1 h: 4.209
Largest drift-law test error: 1e-08 pH
PASS
```
